# Kane's interband tunnelling current in a uniform field

A heavily doped p–n junction in a wide-gap semiconductor can serve as a contact: under reverse bias, electrons in the valence band of the p side face empty conduction states at the same energy on the n side, separated by a few nanometres of forbidden gap. The current they carry depends on how well one electron penetrates the gap and on how many electrons can try. The first factor is exponential in the inverse field, the second algebraic in the field. Both follow from one calculation, the transmission of a single state summed over transverse momentum and energy.

## Model and conventions

Let $q>0$ be the elementary charge and $F$ the field strength. The force on an electron is $qF$ along $+x$, so its potential energy is $U(x)=-qFx$; the p side lies at the left. The crystal is described by a two-band model with spin,

$$H_0=\hbar v\,\boldsymbol\alpha\cdot\mathbf k+\tfrac12E_g\beta ,\tag{1}$$

where $\alpha_x,\alpha_y,\alpha_z,\beta$ are $4\times4$ matrices that anticommute and square to one. Energies are measured from midgap. Squaring $H_0$ removes the cross terms and gives

$$e^2=\frac{E_g^2}{4}+\hbar^2v^2k^2 .\tag{2}$$

Near the conduction edge, $e\simeq E_g/2+\hbar^2v^2k^2/E_g$. Equating the second term to $\hbar^2k^2/2m$ fixes

$$v^2=\frac{E_g}{2m}.\tag{3}$$

The valence band is the mirror image, so both edges have mass $m$ and the reduced mass is $m_r=m/2$.

The field conserves the transverse wavevector $\mathbf k_\perp$. Take it along $y$ and define $\varepsilon=\hbar^2k_\perp^2/2m$. The part of $H_0$ without $k_x$ is $B=\hbar vk_\perp\alpha_y+\tfrac12E_g\beta$. Its two terms anticommute, so $B^2=\Delta^2$ with

$$\Delta^2=\frac{E_g^2}{4}+\hbar^2v^2k_\perp^2=\frac{E_g^2}{4}+E_g\varepsilon .\tag{4}$$

The matrix $\Gamma=B/\Delta$ squares to one and anticommutes with $\alpha_x$. Two such matrices obey the algebra of $\sigma_z$ and $\sigma_x$, and a four-dimensional space holds two copies of it. The problem thus splits into two identical ones,

$$H=\hbar vk\,\sigma_x+\Delta\,\sigma_z-qFx ,\qquad k\equiv k_x .\tag{5}$$

Transverse motion enters by widening the gap from $E_g$ to $2\Delta$, and spin gives a factor of two.

## The barrier exponent

At total energy $E=0$ the local energy relative to midgap is $qFx$. In the gap $k=i\kappa$, and (5) gives $\hbar v\kappa=\sqrt{\Delta^2-q^2F^2x^2}$ between the turning points $x=\pm\Delta/qF$. The integral of this root over $x$ is the area of a half-ellipse with semi-axes $\Delta$ and $\Delta/qF$, so

$$2\int\kappa\,dx=\frac{2}{\hbar v}\,\frac{\pi\Delta^2}{2qF}=\frac{\pi\Delta^2}{\hbar vqF}.\tag{6}$$

The semiclassical transmission is the exponential of minus this action. The argument leaves the prefactor open, and the prefactor matters when the current is wanted as a number.

## The exact transmission

In the $k$ representation $x=i\partial_k$, and the stationary equation becomes

$$i\,qF\,\partial_k\phi=(\hbar vk\sigma_x+\Delta\sigma_z-E)\phi .$$

The term in $E$ yields a phase factor and is dropped. With $\tau=k\sqrt{\hbar v/qF}$,

$$i\,\partial_\tau\phi=(\tau\sigma_x+\delta\sigma_z)\phi,\qquad \delta^2=\frac{\Delta^2}{\hbar vqF}.\tag{7}$$

Let $a$ and $b$ be the amplitudes in the eigenstates of $\sigma_x$ with eigenvalues $+1$ and $-1$. Then $ia'=\tau a+\delta b$ and $ib'=-\tau b+\delta a$. Differentiate the first equation, replace $b'$ by the second and $\delta b$ by $ia'-\tau a$:

$$a''+(\tau^2+\delta^2+i)\,a=0 .\tag{8}$$

At large $|\tau|$ try $a=e^{\mp i\tau^2/2}\tau^p$. The terms in $\tau^2$ cancel, and those of order one fix $p$. The two solutions are

$$a_1\sim e^{-i\tau^2/2}\,\tau^{-i\delta^2/2},\qquad a_2\sim e^{+i\tau^2/2}\,\tau^{-1+i\delta^2/2}.\tag{9}$$

For $k\to-\infty$ the state with $\sigma_x=+1$ has energy $\hbar vk<0$. It is a valence state with positive velocity, an electron approaching the barrier. For $k\to+\infty$ the same state has positive energy and positive velocity, a transmitted conduction electron. The alternative at $k\to+\infty$ is a valence state moving left, a reflected electron. The transmission is therefore $T=|a(+\infty)|^2/|a(-\infty)|^2$ for a solution with $b\to0$ at $-\infty$, which means no $a_2$ there.

Follow this solution along a large arc $\tau=Re^{i\theta}$ from $\theta=\pi$ to $\theta=0$ through the upper half-plane. There $|e^{-i\tau^2/2}|=\exp(\tfrac12R^2\sin2\theta)$. For $\pi/2<\theta<\pi$ the solution $a_2$ is the larger one. The coefficient of the smaller solution can change by an amount proportional to that of the larger, but that is zero. For $0<\theta<\pi/2$ the solution $a_1$ is the larger one and its coefficient stays fixed; any $a_2$ that appears dies out as $1/\tau$ on the real axis. The change in $|a|$ comes from the power in (9). At $\theta=\pi$ it has modulus $|e^{i\pi(-i\delta^2/2)}|=e^{\pi\delta^2/2}$, at $\theta=0$ modulus one. Hence

$$T=e^{-\pi\delta^2}=\exp\!\left(-\frac{\pi\Delta^2}{\hbar vqF}\right).\tag{10}$$

This is exact for the two-band model in an infinite uniform field: the exponent is that of (6) and the prefactor is one. Inserting (4) separates the transverse energy:

$$T(\varepsilon)=T_0\,e^{-\varepsilon/\bar E},\qquad \bar E=\frac{\hbar vqF}{\pi E_g}=\frac{\hbar qF}{\pi\sqrt{2mE_g}},\tag{11}$$

$$T_0=\exp\!\left(-\frac{\pi E_g^2}{4\hbar vqF}\right)=\exp\!\left(-\frac{\pi m_r^{1/2}E_g^{3/2}}{2\hbar qF}\right).\tag{12}$$

The last form uses $1/v=\sqrt{2m/E_g}=2\sqrt{m_r/E_g}$.

## Where the factor $\pi^2/9$ comes from

Kane's formula for interband tunnelling also exists in a form with an additional factor $\pi^2/9$, which results from treating the interband coupling to first order. Put $\tan\vartheta=\hbar vk/\Delta$, so that $\hbar vk\sigma_x+\Delta\sigma_z=e(k)(\sin\vartheta\,\sigma_x+\cos\vartheta\,\sigma_z)$. The band states are $(\cos\frac\vartheta2,\sin\frac\vartheta2)$ and $(-\sin\frac\vartheta2,\cos\frac\vartheta2)$, and they are coupled by $\tfrac12d\vartheta/dk$. With the valence amplitude held at one, the conduction amplitude is

$$A=\int_{-\infty}^{\infty}\!dk\,\frac12\frac{d\vartheta}{dk}\exp\!\left(\frac{2i}{qF}\int_0^k e\,dk'\right).$$

Substitute $\hbar vk=\Delta\sinh u$. Then $d\vartheta=du/\cosh u$ and $e=\Delta\cosh u$, so

$$A=\int_{-\infty}^{\infty}\frac{du}{2\cosh u}\,\exp\!\left[i\delta^2\left(u+\tfrac12\sinh2u\right)\right].\tag{13}$$

For large $\delta^2$ the integral is governed by $u=i\pi/2$, where the two bands meet. With $u=i\pi/2+z$ one has $\cosh u=i\sinh z\simeq iz$ and $\sinh2u=-\sinh2z$, hence

$$A\simeq e^{-\pi\delta^2/2}\,\frac1{2i}\int\frac{dz}{z}\,e^{-\frac{2i}{3}\delta^2z^3}.$$

The contour passes below $z=0$. It can be laid along the rays $\arg z=-5\pi/6$ and $\arg z=-\pi/6$, on which the exponential decays, joined by a small arc. The integrand takes the same values on the two rays, which are run in opposite directions, so they cancel. The arc turns through $2\pi/3$ and gives $2\pi i/3$. Therefore

$$A\simeq\frac\pi3e^{-\pi\delta^2/2},\qquad |A|^2\simeq\frac{\pi^2}{9}\,e^{-\pi\delta^2}.\tag{14}$$

Comparison with (10) shows that higher orders in the coupling contribute at the same exponential order and together bring the prefactor from $\pi^2/9\simeq1.097$ to one. The value $\pi^2/9$ is itself a weak-field limit. Numerical integration of (13) at $\pi\delta^2=22.6$, the exponent of the example below, gives a first-order probability 1.18 times the exact one.

## Summing over transverse momentum and energy

For one spin and one $\mathbf k_\perp$, electrons arrive in an energy interval $dE$ at the rate $dE/2\pi\hbar$, because velocity and one-dimensional density of states cancel. Per unit area the transverse states number $d^2k_\perp/(2\pi)^2=m\,d\varepsilon/(2\pi\hbar^2)$. Weighted by the relative transmission, they amount to

$$N_\perp=\int_0^\infty\frac{m\,d\varepsilon}{2\pi\hbar^2}\,e^{-\varepsilon/\bar E}=\frac{m\bar E}{2\pi\hbar^2}.\tag{15}$$

So $\bar E$ is the width of a filter: transverse energies well above it are suppressed. The filter opens in proportion to the field.

In a uniform field, moving the tunnelling event by $dx$ shifts the energy by $dE=qF\,dx$. With a full valence band and an empty conduction band, the pair generation rate per volume is

$$G=2\,\frac{qF}{2\pi\hbar}\,N_\perp T_0=\frac{q^2F^2m}{2\pi^3\hbar^2\sqrt{2mE_g}}\,T_0=\frac{q^2F^2m_r^{1/2}}{2\pi^3\hbar^2E_g^{1/2}}\,T_0 ,\tag{16}$$

since $m/\sqrt{2m}=\sqrt{m/2}=\sqrt{m_r}$. Multiplying by the first-order factor $\pi^2/9$ would change the denominator to $18\pi\hbar^2E_g^{1/2}$. One power of $F$ comes from the energy range swept per length, the other from $N_\perp$.

## A junction with contacts

Let the field region end in flat, field-free contacts whose bands overlap by $W$. From here on $E$ is measured from the conduction edge of the n side, so the p-side valence edge is at $E=W$. A state contributes if it propagates in both contacts. On the n side the energy from midgap is $E_g/2+E$, which must be at least $\Delta$:

$$\left(\frac{E_g}2+E\right)^2\ge\frac{E_g^2}4+E_g\varepsilon\quad\Longrightarrow\quad\varepsilon\le E+\frac{E^2}{E_g}.$$

On the p side $E$ is replaced by $W-E$. The tighter bound is $\varepsilon_{\max}=E_s+E_s^2/E_g$ with $E_s=\min(E,W-E)$. The same condition places both turning points inside the field region. Using (11) for these states is an approximation, because the contacts cut the infinite field short. Cutting off the integral in (15) at $\varepsilon_{\max}$ gives the factor $1-e^{-\varepsilon_{\max}/\bar E}$, and

$$J=\frac{qm}{2\pi^2\hbar^3}\;\bar E\;T_0\;D,\tag{17}$$

$$D=\int_0^W\left[f_v(E)-f_c(E)\right]\left(1-e^{-\varepsilon_{\max}/\bar E}\right)dE .\tag{18}$$

Here $f_v$ and $f_c$ are the Fermi occupations of the p-side valence and n-side conduction states, and $J>0$ is the reverse current. At zero bias $f_v=f_c$ and $J$ vanishes. Under forward bias, as long as the bands still overlap, $f_c>f_v$ and the current reverses.

Equation (17) is the separation sought. $T_0$ is the exponential, $m\bar E$ measures the transverse states let through, and $D$ is the energy window, reduced by occupation and by the cutoff on the transverse energy. Comparison with (16) also gives $J=qG\,(D/qF)$: the bulk generation rate acts over an effective length $D/qF$.

Two limits of $D$ are useful when $f_v-f_c=1$. For $\bar E\ll W,E_g$, the cutoff in (18) removes $\int_0^\infty e^{-E/\bar E}dE=\bar E$ at each edge, so $D\simeq W-2\bar E$. This is a property of (18) only. Equation (17) also needs $W$ large against the edge energy scale estimated with the example below, and at the field of that example the edge correction of the full model has the opposite sign: with all states available its effective window is 1.09 eV for $W=1$ eV, against $W-2\bar E=0.92$ eV. For $W\ll\bar E$ and $W\ll E_g$, expanding the exponential gives

$$D\simeq\frac1{\bar E}\int_0^W\min(E,W-E)\,dE=\frac{W^2}{4\bar E}.$$

Then $\bar E$ drops out of (17), because the cutoff and not the filter limits the transverse momentum. In this second limit (17) is only a formal result and gives the wrong power of $W$. Close to a band edge the transmission also vanishes in proportion to the longitudinal wavevector in that contact. The two wavevectors together supply a further factor proportional to $W$, so the current of the full model falls as $W^3$. The energy scale on which the ends of the field region matter is estimated with the example below.

## A GaN-like junction

Take a thin undoped layer between doped contacts, with round values in the regime of GaN: $E_g=3.4$ eV, $m=0.20\,m_0$, $F=5$ MV/cm $=0.5$ V/nm, $W=1$ eV and 300 K. The n-side Fermi level lies 0.1 eV above the conduction edge and the p-side level 0.1 eV above the valence edge, so the reverse bias is 1 V. The field region is $(3.4+1.0)/0.5=8.8$ nm long, and the forbidden path at $k_\perp=0$ is $3.4/0.5=6.8$ nm.

From (3), $\hbar v=0.805$ eV nm. The exponent and the filter width are

$$\frac{\pi(3.4)^2}{4(0.805)(0.5)}=22.6,\qquad \bar E=\frac{(0.805)(0.5)}{\pi(3.4)}\ \text{eV}=37.7\ \text{meV},$$

so $T_0=1.59\times10^{-10}$. Numerical integration of (18) gives $D=0.858$ eV. Most of the reduction from 1 eV can be read off. Conduction states below the n-side Fermi level are filled and block about 0.1 eV, and the p-side edge removes about $\bar E$, which leaves $1-0.1-0.038=0.862$ eV. With $qm/2\pi^2\hbar^3=3.24\times10^9$ A cm$^{-2}$ eV$^{-2}$,

$$J=(3.24\times10^9)(0.0377)(1.59\times10^{-10})(0.858)\ \text{A/cm}^2=0.017\ \text{A/cm}^2 ,$$

or 170 A/m$^2$. The generation rate (16) is $6.0\times10^{23}$ cm$^{-3}$ s$^{-1}$, acting over $0.858/0.5=1.7$ nm.

Now raise the overlap to 2 eV with the layer thickness and the Fermi levels relative to their band edges held fixed. The field becomes $5.4/8.8$ V/nm $=6.14$ MV/cm, the exponent falls to 18.4, and the current given by (17) rises to 2.9 A/cm$^2$, by a factor of 172. Its parts are 65 from $T_0$, 1.23 from $\bar E$ and 2.15 from $D$. The exponential dominates, but the state-counting factors together still contribute $1.23\times2.15=2.6$.

The approximation at the contacts can be removed within the model. The two-band equation is solved for a potential that is flat, then linear, then flat, by joining many thin slices of constant potential, and the resulting transmission is integrated over $\varepsilon$ and $E$ with the same occupations. For the 1 V example the current is 1.18 times that of (17). At the same field but with $W=10$ eV, a formal case that exposes the trend, the ratio is 1.02. For smaller overlaps the error is larger and changes sign: with all states available the ratio is 1.51 at $W=0.5$ eV, 1.67 at 0.3 eV, 1.04 at 0.1 eV and 0.38 at 0.03 eV. For the 2 eV case above it is 1.10, so the current of the full model rises by a factor of 162 where (17) gives 172. The natural energy scale of an electron near a band edge in a field is $(\hbar^2q^2F^2/2m)^{1/3}$. With $\hbar^2/2m=(\hbar v)^2/E_g=0.19$ eV nm$^2$ it is $(0.19\times0.25)^{1/3}\simeq0.36$ eV, not small against a window of 1 eV. Noticeable edge corrections are therefore to be expected. Here they outweigh the edge loss contained in (18): the effective window is $1.18\times0.858=1.01$ eV, more than the 0.9 eV that occupation alone would leave.

## The model beside a real junction

The result is a model current, not a prediction for a GaN diode. The single valence band needs care. Along the hexagonal axis of GaN the uppermost valence band is heavy, with a mass of roughly $m_0$ or more, but a band slightly below it is light in that direction. For a field along this axis and $k_\perp=0$, it is essentially the light band that connects to the conduction band through the gap, so the mass in the exponent cannot be read off from the heavy band edge. How much the choice matters is shown by putting a hole mass of $1.0\,m_0$ into the reduced mass in (12): $m_r$ rises from 0.10 to $0.167\,m_0$ and $T_0$ is multiplied by $1.4\times10^{-3}$. This is a measure of sensitivity, not an estimate for GaN; a reliable value needs the complex band structure in the gap along the field direction. A gap smaller by 0.1 eV, whether through heating or heavy doping, multiplies $T_0$ by 2.7 at fixed $m$ and $F$.

Real contacts are also depleted. At a doping of $10^{20}$ cm$^{-3}$ and a relative permittivity of about 9, the field falls to zero over 2.5 nm in each contact. Keeping the peak field and the total potential drop fixed, and averaging the semiclassical transmission at $k_\perp=0$ over the window, this depletion multiplies the transmission by 0.74. This factor cannot simply be combined with the 1.18 found for flat contacts: the full two-band solution with these depleted contacts gives 0.69 of the flat-contact current, or 0.81 of (17). The doping is an assumed value for this estimate alone; it is not matched to the Fermi levels of the example. A Fermi level 0.1 eV above the conduction edge corresponds to only about $1.5\times10^{19}$ electrons per cm$^3$. With donors of that density a field of 5 MV/cm would need about 17 nm to fall to zero, and at the same bias and layer thickness the peak could reach no more than about 3.1 MV/cm. On the p side the Fermi level lies inside the gap, and with the model's mass this means only about $5\times10^{16}$ holes per cm$^3$. The flat contacts of the example are thus an idealisation. The field of 5 MV/cm lies above the rough breakdown field of bulk GaN, about 3 MV/cm. An electron or hole created by tunnelling here gains at most $W=1$ eV, however, less than the gap, and so cannot create a further pair. Carriers that enter from the contacts by other routes can fall through the full 4.4 eV, and their multiplication is not included.

Tunnelling through defect states and with the help of phonons is left out as well. Where defects are dense, such paths may exceed a direct current as small as this one; their size is not estimated here. Within the model, and for an exponent as large as in the example, a larger current at a given bias calls first for a smaller exponent, through a higher field, a narrower gap or a smaller mass in the tunnelling layer. A small relative change of the field is multiplied by 22.6 in $T_0$, but only by one in $\bar E$.
